# Where the Roth g factor of a GaAs channel electron vanishes

## Problem

An electron is confined in a GaAs quantum-well channel, with a weak magnetic field $B$ along the growth axis $z$. The band parameters are the gap $E_g=1.519$ eV, the spin-orbit splitting $\Delta=0.341$ eV and the Kane energy $E_P=28.8$ eV. Energies $E$ are measured from the conduction-band edge, and the free-electron g factor is rounded to 2.

**(a)** From the Kane model of one s-like conduction band and three p-like valence bands, derive the energy-dependent Roth formula
$$g(E)=2-\frac{2E_P}{3}\,\frac{\Delta}{(E_g+E)(E_g+E+\Delta)} .$$
Keep the free-spin Zeeman term on the conduction component alone, and omit all other bands.

**(b)** Show that $g(E)$ has one zero at positive $E$, near 0.13 eV.

**(c)** The equation behind (a) contains $E$ on both sides. Find the g factor that gives the actual spin splitting, and decide whether it has the same zero.

**(d)** Which well width gives this confinement energy if the walls are impenetrable?

## Hints

1. The valence block can be written with $\mathbf L\cdot\boldsymbol\sigma$, where $L=1$ acts on the orbitals $X,Y,Z$. This operator has two eigenvalues, so the inverse of the block is linear in it.
2. In a magnetic field the components of $\mathbf k$ do not commute. The antisymmetric part of $k_ik_j$ is a Zeeman term.
3. For (b), use $x=E_g+E$ as the unknown.
4. For (c), expand the energy about its value at zero Zeeman energy. The derivative of the energy-dependent mass term matters.

## Solution

### (a) The formula

Let $\varphi$ be the two-spinor envelope of the conduction band and $\chi_i$ those of the orbitals $i=X,Y,Z$. The electron charge is $-e$, so $\mathbf k=-i\nabla+e\mathbf A/\hbar$. The conduction–valence coupling is $iPk_i$, with $P^2=E_P\hbar^2/2m_0$. The valence block is
$$H_v=-E_g-\frac{\Delta}{3}+\frac{\Delta}{3}\,\mathbf L\cdot\boldsymbol\sigma .$$
With $\mathbf J=\mathbf L+\boldsymbol\sigma/2$ we have $\mathbf L\cdot\boldsymbol\sigma=j(j+1)-2-\tfrac34$. This is $1$ for $j=\tfrac32$ and $-2$ for $j=\tfrac12$, so the valence edges lie at $-E_g$ and $-E_g-\Delta$, as they should.

The two rows of the Schrödinger equation are
$$E\varphi=\Big[\frac{\hbar^2k^2}{2m_0}+\mu_BB\sigma_z\Big]\varphi+\sum_i iPk_i\chi_i,\qquad (E-H_v)\chi=-iP\,\mathbf k\varphi .$$
Solving the second for $\chi$ and inserting it in the first gives
$$E\varphi=\Big[\frac{\hbar^2k^2}{2m_0}+\mu_BB\sigma_z+P^2\sum_{ij}k_iG_{ij}k_j\Big]\varphi,\qquad G=(E-H_v)^{-1}.$$

Write $G=A+C\,\mathbf L\cdot\boldsymbol\sigma$. Its two eigenvalues must be
$$A+C=u\equiv\frac1{E_g+E},\qquad A-2C=v\equiv\frac1{E_g+E+\Delta}.$$
Subtracting gives $C=(u-v)/3$, and then $A=u-C=(2u+v)/3$.

The $A$ term contributes $P^2Ak^2$. Together with the free kinetic energy it defines the energy-dependent mass:
$$\frac{m_0}{m(E)}=1+E_PA(E).$$

For the $C$ term, use $(L_n)_{ij}=-i\varepsilon_{nij}$:
$$P^2C\sum_{ijn}k_i(L_n)_{ij}k_j\sigma_n=-iP^2C\,\boldsymbol\sigma\cdot(\mathbf k\times\mathbf k).$$
The cross product is not zero. Acting on a function $f$,
$$(\mathbf k\times\mathbf k)f=-\frac{ie}{\hbar}\big[\nabla\times(\mathbf Af)+\mathbf A\times\nabla f\big]=-\frac{ie}{\hbar}\mathbf B f,$$
because $\nabla\times(\mathbf Af)=(\nabla\times\mathbf A)f+\nabla f\times\mathbf A$, and the last piece cancels $\mathbf A\times\nabla f$. The $C$ term is therefore
$$-\frac{e}{\hbar}P^2C\,\boldsymbol\sigma\cdot\mathbf B=-E_PC\,\mu_BB\sigma_z ,$$
where $P^2e/\hbar=E_P\,e\hbar/2m_0=E_P\mu_B$. Adding the free term and calling the sum $\tfrac12g\mu_BB\sigma_z$ gives
$$g(E)=2-2E_PC=2-\frac{2E_P}{3}\Big[\frac1{E_g+E}-\frac1{E_g+E+\Delta}\Big].$$
Over a common denominator the bracket is $\Delta/[(E_g+E)(E_g+E+\Delta)]$, which is the stated formula.

The two valence edges contribute with opposite signs. For $\Delta=0$ they cancel and $g=2$. Raising $E$ moves the electron away from both edges, weakens the correction and also drives $g$ towards 2.

### (b) The zero

At the band edge the correction is $6.5472/(1.519\times1.860)=2.317$, so $g(0)=-0.317$. Spin-orbit coupling there slightly outweighs the free spin. Differentiating the formula gives
$$\frac{dg}{dE}=(2-g)\Big[\frac1{E_g+E}+\frac1{E_g+E+\Delta}\Big]>0 ,$$
because $2-g$ is positive. Thus $g$ rises steadily from a negative value towards 2 and crosses zero once.

Setting $g=0$ with $x=E_g+E$ gives $x(x+\Delta)=E_P\Delta/3$, or
$$x^2+\Delta x-\frac{E_P\Delta}{3}=0,\qquad x=-\frac\Delta2+\sqrt{\frac{\Delta^2}{4}+\frac{E_P\Delta}{3}} .$$
The other root is negative and is discarded. With $E_P\Delta/3=3.2736$ eV²,
$$x=-0.1705+\sqrt{0.0291+3.2736}=1.6468\ \text{eV},$$
$$E_0=1.6468-1.519=0.128\ \text{eV}=128\ \text{meV}.$$

Values on either side show the crossing:

| $E$ (eV) | $g(E)$ |
|---|---|
| 0.00 | −0.317 |
| 0.05 | −0.185 |
| 0.10 | −0.063 |
| 0.15 | +0.048 |
| 0.20 | +0.151 |

A positive zero exists only if $g(0)<0$, that is, if $E_P\Delta/3>E_g(E_g+\Delta)$. GaAs meets this condition narrowly: the two sides are 3.27 and 2.83 eV². The position of the zero is therefore sensitive to the parameters. Varying $E_P$ alone in $x(x+\Delta)=E_P\Delta/3$ gives
$$\delta x\Big[\frac1x+\frac1{x+\Delta}\Big]=\frac{\delta E_P}{E_P}.$$
The bracket is 1.11 eV$^{-1}$, so a 1% change of $E_P$ moves $E_0$ by about 9 meV, or 7% of its value.

### (c) The actual splitting

Without the Zeeman term both spins obey $F(E)=0$, where
$$F(E)=E-\frac{\hbar^2k^2}{2m_0}-P^2k^2A(E).$$
For a Landau level $n$ in the well, $k^2=k_z^2+(2n+1)eB/\hbar$, which is the same for both spins. With $s=\pm1$ the full condition is $F(E_s)=\tfrac12sg(E_s)\mu_BB$. To first order in the Zeeman energy, $E_s=E+\delta_s$ with $F'(E)\,\delta_s=\tfrac12sg(E)\mu_BB$.

Since $du/dE=-u^2$ and $dv/dE=-v^2$,
$$-\frac{dA}{dE}=\frac{2u^2+v^2}{3}=A^2+2C^2 .$$
The last equality follows on inserting $u=A+C$ and $v=A-2C$: the cross terms $4AC$ and $-4AC$ cancel, leaving $(3A^2+6C^2)/3$. Hence
$$g^*=\frac{\delta_+-\delta_-}{\mu_BB}=w\,g(E),\qquad w=\frac1{1+P^2k^2(A^2+2C^2)} .$$

The factor $w$ is the conduction-band share of the state. Indeed $\chi=-iPG\mathbf k\varphi$ has squared norm $P^2\langle k_i(G^2)_{ij}k_j\rangle$. The eigenvalues of $\mathbf L\cdot\boldsymbol\sigma$ imply $(\mathbf L\cdot\boldsymbol\sigma)^2=2-\mathbf L\cdot\boldsymbol\sigma$, so the scalar part of $G^2$ is $A^2+2C^2$. The part linear in $\mathbf L\cdot\boldsymbol\sigma$ contributes a term proportional to $B$, which drops out in a weak field.

Because $w$ is positive, $g^*$ and $g$ vanish at the same energy. Away from the zero, the Roth value overstates the splitting of this model by the factor $1/w$. At $E_0$, with the wave number found in (d), $w=0.935$.

### (d) The width

The envelope $\sin(k_zz)$ vanishes at the walls if $L=\pi/k_z$. In the weak-field limit the in-plane zero-point energy disappears and $E$ is the confinement energy. At $E_0$,
$$A=\frac13\Big[\frac2{1.6468}+\frac1{1.9878}\Big]=0.5725\ \text{eV}^{-1},\qquad \frac{m_0}{m}=1+28.8\times0.5725=17.49 ,$$
so $m(E_0)=0.0572\,m_0$. With $\hbar^2/2m_0=0.03810$ eV nm²,
$$k_z=\sqrt{\frac{0.1278}{0.03810\times17.49}}=0.438\ \text{nm}^{-1},\qquad L=7.2\ \text{nm}.$$

### Does the spin splitting vanish there?

GaAs lacks inversion symmetry, which adds a spin splitting that the Kane model above does not contain. For a well grown along [001] with $k_z$ large compared with the in-plane wave number, the leading Dresselhaus term is $\beta(\sigma_xk_x-\sigma_yk_y)$, with $\beta=\gamma k_z^2$. Let $l^2=\hbar/eB$ and let $a$ lower the Landau index. Then $k_x=(a+a^\dagger)/\sqrt2\,l$ and $k_y=(a^\dagger-a)/i\sqrt2\,l$, and the term becomes
$$\frac{\sqrt2\,\beta}{l}\,(\sigma_+a^\dagger+\sigma_-a).$$
It leaves $|0,\uparrow\rangle$ alone but couples $|0,\downarrow\rangle$ to $|1,\uparrow\rangle$. At $g=0$ these two states are separated by the cyclotron energy $\hbar\omega_c$, so the lower one is pushed down by
$$\delta=\sqrt{\Big(\frac{\hbar\omega_c}{2}\Big)^2+\frac{2\beta^2}{l^2}}-\frac{\hbar\omega_c}{2} .$$

With a round coefficient $\gamma=0.02$ eV nm³ and $B=5$ T, this is about 0.02 meV at $E_0$, equivalent at that field to a g factor of about 0.08. The splitting therefore does not vanish where $g$ does. Since the spin-down level is lowered, the contribution is positive, and the splitting vanishes where $g^*$ is still negative. Below $E_0$ the contribution itself shrinks, because $\delta$ varies nearly as $\beta^2\propto k_z^4$, roughly as $E^2$. With $dg/dE=2.22$ eV$^{-1}$ at the zero, the balance $0.08\,(E/E_0)^2=2.22\,w\,(E_0-E)$ puts the vanishing splitting at 5 T two to three hundredths of an eV below $E_0$, where $g^*\approx-0.05$. This holds for the lowest Landau level at 5 T. In weaker fields the Zeeman energy falls faster than $\delta$, and the shift grows: with the same $\gamma$, the splitting of that level vanishes near 0.075 eV at 1 T and near 0.025 eV at 0.05 T. Other Landau levels have their zeros at other energies. All these numbers are for hard walls. In a finite well $\beta=\gamma\langle k_z^2\rangle$ is smaller. For the well of Variation 2, $\langle k_z^2\rangle\approx0.08$ nm$^{-2}$ instead of 0.19 nm$^{-2}$, so $\delta$ at 5 T is only about 0.004 meV, equivalent to a g factor of about 0.013, and the shift of the zero is correspondingly smaller.

## Variation 1: free spin on the valence components

**Question.** The electron also carries its spin while it is in the valence orbitals. Restore the term $\mu_BB\sigma_z$ there. Where is the new zero?

**Solution.** Take $k_z$ much larger than the in-plane wave number. A spin-up conduction envelope then has the valence part
$$-iPk_z\,G\,|Z\uparrow\rangle=-iPk_z\big(A+C\,\mathbf L\cdot\boldsymbol\sigma\big)|Z\uparrow\rangle .$$
Since $L_z|Z\rangle=0$, only $L_x\sigma_x+L_y\sigma_y$ acts in the second term, and both pieces flip the spin. The squared norm of $\mathbf L\cdot\boldsymbol\sigma|Z\uparrow\rangle$ is $\langle2-\mathbf L\cdot\boldsymbol\sigma\rangle=2$, because $\langle Z|\mathbf L|Z\rangle=0$. The valence part thus has spin-up weight $A^2$ and spin-down weight $2C^2$, each times $P^2k_z^2w$. First-order perturbation theory shifts the two spin states oppositely, so
$$g^*=w\big[g(E)+2P^2k_z^2(A^2-2C^2)\big].$$

At the old zero, $P^2k_z^2=28.8\times0.0381\times0.438^2=0.210$ eV² and $C=0.0347$ eV$^{-1}$. The added term in the bracket is $2\times0.210\times(0.3278-0.0024)=0.137$. It grows roughly in proportion to $E$, with slope $0.137/0.128\approx1.07$ eV$^{-1}$. The bracket then has slope $2.22+1.07=3.29$ eV$^{-1}$, and its zero moves down by about $0.137/3.29=0.042$ eV.

For a value without this linear estimate, the eight-band Kane matrix was diagonalized in Landau-oscillator states at 0.05 T, and $k_z$ was varied until the lowest conduction pair became degenerate. The zero is then at 0.086 eV, for a hard-wall width of 8.8 nm. The added term is of first order in $E/E_g$, like the energy dependence of the Roth formula itself. The value 0.128 eV is thus a property of the Roth formula, and not of the Kane model with the free spin acting on every component.

Bands outside the model pull the other way. Suppose they add a constant to $g$, chosen to give a rough bulk value of $-0.44$ at the band edge. The constant is $-0.44+0.317=-0.123$, and the Roth zero rises to 0.186 eV. Now include the valence spin as well, and adjust the free kinetic term of the conduction band so that the edge mass is roughly $0.067\,m_0$. The same matrix calculation then gives 0.113 eV and a hard-wall width of 6.8 nm. The two corrections partly cancel, so including only one of them can be worse than including neither. In both matrix calculations the valence components have no kinetic term of their own. Giving them the free-electron term $\hbar^2k^2/2m_0$ raises the zeros at 0.086 and 0.113 eV by about 3 and 5 meV, so the last digit of these values depends on the model.

## Variation 2: a finite barrier

**Question.** Let the barrier conduction edge lie 0.25 eV above that of the well, and its valence edge 0.15 eV below. Keep $E_P$ and $\Delta$ the same in both layers. Where does the Roth g factor, averaged over the envelope, vanish?

**Solution.** In the barrier the energy above the valence edge is $E_g+E+0.15$ eV. This value replaces $E_g+E$ in both $g$ and the mass, and defines $g_b$ and $m_b$. The even ground state is $\cos kz$ inside the well and decays as $e^{-q|z|}$ outside, with
$$k^2=\frac{2mE}{\hbar^2},\qquad q^2=\frac{2m_b(0.25\ \text{eV}-E)}{\hbar^2}.$$
Continuity of $\varphi$ and of $\varphi'/m$ at $z=L/2$ requires
$$\frac km\tan\frac{kL}{2}=\frac q{m_b}\quad\Rightarrow\quad L=\frac2k\arctan\frac{qm}{km_b}.$$
The half-well and barrier integrals of $\varphi^2$ are
$$I_w=\frac L4+\frac{\sin kL}{4k},\qquad I_b=\frac{\cos^2(kL/2)}{2q},$$
and the barrier fraction is $f=I_b/(I_w+I_b)$.

The step of $C$ at each interface also produces a spin-orbit term. Its sign is opposite at the two faces, while the density is equal there, so its first-order effect cancels in this symmetric well. In second order it couples the ground state to odd states and gives a term that is also linear in $B$. Here that term changes $g$ by less than 0.001 and the zero by about 0.2 meV, and it is neglected. The zero is the root of
$$(1-f)\,g(E)+f\,g_b(E)=0 .$$
Solved numerically, this gives $E=0.101$ eV, $L=4.5$ nm and $f=0.20$. In the barrier the larger distance from the valence bands makes $g_b\approx+0.25$. A fifth of the envelope there balances $g\approx-0.06$ in the well.

**Beside a real channel.** The barrier offsets are rough values for AlGaAs with about 30% aluminium, and the 1.519 eV gap belongs to low temperature. The model's edge mass, $0.053\,m_0$, is low against the rough $0.067\,m_0$ of GaAs, so at a given energy it overstates the width. Real wells break the hard-wall assumption, which here moves the Roth zero down by 27 meV. The band corrections of Variation 1, taken together, move it down by roughly 10 to 15 meV, depending on the valence kinetic term; the two shifts were not computed jointly and need not add. At 300 K the gap is roughly 1.42 eV. Since $E_g+E_0$ is fixed by $E_P$ and $\Delta$, the formula would then put the zero at 0.227 eV, if those two stayed constant. That is a statement about the formula, not a prediction of the measured temperature dependence. In-plane motion also spreads the Roth $g$: by 0.03 over the Fermi energy, roughly $\pi\hbar^2nw/m\approx12$ meV at a density $n=3\times10^{11}$ cm$^{-2}$ (the factor $w$ enters because $m$ itself depends on energy), and by 0.06 over $k_BT$ at 300 K. With the free spin on the valence components these become about 0.04 and 0.08. The width for a zero g factor therefore has to come from a fuller model or from measurement; the Roth formula gives only the scale of the confinement energy, about a tenth of an eV.

A zero g factor is also not a zero spin splitting. At the density above, the Fermi wave number is $k_F=\sqrt{2\pi n}\approx0.14$ nm$^{-1}$. Even without a magnetic field, the Dresselhaus term then splits the states there by $2\beta k_F$. For $\gamma=0.02$ eV nm³ this is about 1 meV with hard walls at $E_0$, and about 0.4 meV in the finite well of Variation 2, where $\langle k_z^2\rangle$ is 2.4 times smaller. Choosing the width for $g=0$ does not remove this splitting.
